Recovering Imprint Relaxation Times by Penalized Nonnegative Least Squares

**One line or two**

Suppose that an imprint field of 200 kV/cm builds up through a single relaxation process. At time t after poling it is 200 kV/cm times 1 − exp(−t/τ). Now replace that process by two of 100 kV/cm each, one slower and one faster, with the same geometric-mean time. How different are the two transients?

Let u = ln(t/τ) and k(u) = 1 − exp(−eᵘ). If the two logarithmic times differ by δ, the difference between the transients is

100[k(u + δ/2) + k(u − δ/2)] − 200k(u) ≈ 25δ² k″(u) kV/cm.

The first-order terms cancel because the pair is balanced. With x = eᵘ, differentiation gives k′ = x e^(−x) and k″ = x(1 − x)e^(−x). The extrema of k″ obey x² − 3x + 1 = 0. The larger in magnitude is at x = 2.62, where k″ = −0.31. For a time ratio of 2, δ = 0.693 and the largest difference is about 25 × 0.480 × 0.31 = 3.7 kV/cm, to leading order in δ. Adjusting the single line's time and weight can reduce it further. If each reading has an error of 2 kV/cm, a factor of two between time constants changes no single reading by as much as twice its error. A scheme for recovering relaxation times has to respect this loss of detail.

**The model and the direct inversion**

Let channel k contribute E_k(t), with final value A_k and time constant τ_k:

dE_k/dt = (A_k − E_k)/τ_k, E_k(0) = 0.

Its solution is E_k = A_k[1 − exp(−t/τ_k)]. For many independent channels, write s = ln(τ/1 s) and let g(s) ds be the final imprint from channels between s and s + ds. Then

E(t) = ∫ g(s)[1 − exp(−t e^(−s))] ds, t in seconds.

The density g has the unit kV/cm per unit of ln τ. Taking g ≥ 0 assumes that all channels shift the field in the same direction. The model also assumes constant rates, constant polarization and a known zero of imprint.

The example has 80 kV/cm at 100 s and 120 kV/cm at 3000 s. There are 61 readings, equally spaced in ln t from 1 to 10⁵ s, with independent Gaussian errors of standard deviation σ = 2 kV/cm. The spectrum is represented at 76 times from 0.5 to 2×10⁵ s, and neither true time lies on a node. If h is the node spacing in ln τ, the discrete model is

y_i = h Σ_j K_ij g_j + ε_i, K_ij = 1 − exp(−t_i/τ_j).

Direct least squares minimizes the misfit

χ²(g) = Σ_i (y_i − h Σ_j K_ij g_j)²/σ².

With 76 unknowns and 61 readings it has no unique answer. A much coarser grid would tame the noise, but only by giving up detail in the spectrum. The continuous problem shows why. In the variable u = ln(t/1 s), the transient is the convolution of g with k. Define the Fourier transform by f̂(ω) = ∫ f(u)e^(−iωu) du. Since k tends to 1 at late times, transform its derivative first. With x = eᵘ and du = dx/x,

∫ k′(u)e^(−iωu) du = ∫₀^∞ x^(−iω)e^(−x) dx = Γ(1 − iω).

The squared magnitude follows from Γ(1 + z) = zΓ(z) and the reflection formula:

|Γ(1 − iω)|² = iω Γ(iω)Γ(1 − iω) = iωπ/sin(iπω) = πω/sinh(πω).

Differentiation multiplies a transform by iω, so for ω ≠ 0

|K̂(ω)|² = π/[ω sinh(πω)].

Direct inversion divides the data by K̂ and therefore multiplies noise at frequency ω by 1/|K̂|. This gain is about 36 at ω = 2.57 and about 3000 at twice that frequency.

**Why positivity is not enough**

Requiring g ≥ 0 removes negative densities, but it leaves room for large oscillations. Take a flat spectrum of 50 kV/cm per unit of ln τ and multiply it by 1 + cos(ωs), with ω = 5.15. It remains nonnegative, although it now swings between 0 and 100. Let the range span at least six units of ln τ, and let it start and end where sin(ωs) = 0, so that the ripple adds no net weight. The oscillating part of the change in the transient then has an amplitude of only 50/3000 ≈ 0.02 kV/cm. The ends of the range add terms of about (50/ω²)k′, up to about 0.7 kV/cm. The term from the upper end s_max fades only as exp(u − s_max) towards earlier times. In a six-unit range the change therefore still reaches about 0.07 kV/cm over its quietest period, and it falls to 0.02 kV/cm only in ranges of about nine units or more. All of these changes are below the error of a reading. With both ends inside the measured window, the ripple adds only about 2 to the expected χ² of all 61 readings. One noise record cannot reliably reject it, so something else must.

Add a cost for large densities and minimize

Q(g) = χ²(g) + μh Σ_j g_j², g_j ≥ 0, μ > 0.

For a given total weight, this cost favours a spread-out spectrum over a narrow one. It is a preference and not a measured property of the film, so it must introduce bias.

Set D = hK/σ, H = DᵀD + μhI and b = Dᵀy/σ. Expanding the square gives

Q/2 = gᵀHg/2 − bᵀg + constant.

H is positive definite because μh > 0. Thus Q grows without limit at large g, and a minimum exists. Strict convexity makes it unique. Let r = Hg − b be the slope of Q/2. At the minimum, raising any g_j must not lower Q, so r_j ≥ 0. If g_j > 0 it could also be reduced, so r_j = 0. These conditions are sufficient too. For any other f ≥ 0,

[Q(f) − Q(g)]/2 = r·(f − g) + (f − g)ᵀH(f − g)/2.

Since r·g = 0 and r·f ≥ 0, the right side cannot be negative.

**The algorithm**

The conditions would reduce to linear equations if the set P of positive nodes were known. The active-set method finds it as follows.

1. Start with g = 0 and P empty.
2. Compute r. If no clipped node has r_j < 0, stop. Otherwise add the node with the most negative r_j to P.
3. Solve H_PP z = b_P. If every component of z is positive, set g_P = z and return to step 2.
4. Otherwise move from g_P towards z by the largest fraction that keeps g nonnegative, θ = min g_j/(g_j − z_j) over the nodes with z_j ≤ 0. Remove the nodes that have reached zero and repeat step 3.

The newly admitted node n does move upwards. Before the move, r vanishes on the other members of P, and H_PP(z − g_P) = −r_P. Multiplying by (z − g_P)ᵀ gives

r_n z_n = −(z − g_P)ᵀH_PP(z − g_P) < 0.

As r_n < 0, z_n > 0. Each completed round therefore lowers Q. Each also ends at the unique minimum for its own set P, so no set can recur. There are finitely many sets, and in exact arithmetic the method terminates. On the example data its result differed from that of an independent nonnegative solver by 1.8×10⁻¹² of the highest density.

**Choosing the penalty**

Let N = hΣg_j², and let subscripts 1 and 2 denote the minima for μ₁ < μ₂. Each is the best for its own penalty:

χ₁² + μ₁N₁ ≤ χ₂² + μ₁N₂,

χ₂² + μ₂N₂ ≤ χ₁² + μ₂N₁.

Adding these and cancelling the misfits gives (μ₂ − μ₁)(N₂ − N₁) ≤ 0, hence N₂ ≤ N₁. The first inequality then gives χ₂² − χ₁² ≥ μ₁(N₁ − N₂) ≥ 0. A stronger penalty cannot improve the fit.

One might tune μ until χ² equals the number of readings, 61. But the χ² of the true curve itself scatters by √(2 × 61) ≈ 11 from one noise record to another. If the best nonnegative fit already exceeds 61, no μ meets the target. A rise above a weakly penalized fit avoids this:

χ²(μ) = χ²(μ_weak) + 4, μ_weak = 10⁻⁵ (kV/cm)⁻².

A solution exists provided the misfit of g = 0 is higher than this target, as it is for a clear transient. The number 4 is a convention, with no claim to be optimal. In the example χ² rises from 56.27 to 60.27 and μ = 8.3×10⁻⁴ (kV/cm)⁻². The recovered weights are 80.0 and 119.7 kV/cm, at 98 and 2987 s.

Over 15 other noise records the selected μ ranged from 3.8×10⁻⁴ to 1.56×10⁻³, with median 9.8×10⁻⁴ (kV/cm)⁻². The median is held fixed below unless a change is stated, so that differences between results do not come from retuning.

**The resolution that the penalty leaves**

Drop the sign constraint for a moment and consider a long time window. If h_t is the spacing of the readings in ln t, a sum over readings becomes 1/h_t times an integral over u. Multiplying Q by σ²h_t gives, at each frequency, the cost

|K̂ĝ − ŷ|² + α|ĝ|², α = μσ²h_t.

Setting its derivative with respect to the complex conjugate of ĝ to zero yields ĝ = K̂*ŷ/(|K̂|² + α), where K̂* is the conjugate of K̂. For noise-free data, ŷ = K̂ĝ_true, so ĝ = Fĝ_true with

F(ω) = |K̂|²/(|K̂|² + α) = 1/[1 + αω sinh(πω)/π].

Here α = 9.8×10⁻⁴ × 4 × 0.192 = 7.5×10⁻⁴. The filter falls to one half at ω_c = 2.57, where |K̂|² = α. A sharp line is replaced by the point response

p(u) = (1/π)∫₀^∞ F(ω)cos(ωu) dω.

Two equal lines separated by d give p(u − d/2) + p(u + d/2). By symmetry the slope vanishes midway, where the curvature is 2p″(d/2). A central dip first appears when this curvature changes sign. That happens at d = 1.46, a time ratio of 4.3. Direct linear inversion of noise-free data, over 12 units of ln t on either side of the centre, gave no dip at 0.9 times this separation and a dip at 1.1 times.

For πω_c ≫ 1, sinh(πω_c) ≈ exp(πω_c)/2, and the half-height condition becomes

ω_c ≈ (1/π) ln[2π/(αω_c)].

The cutoff grows only logarithmically as α falls. The edge of F keeps a width of order 1/π, so for very small α the filter looks increasingly like a sharp cutoff, with p = sin(ω_c u)/(πu). Its curvature first vanishes at ω_c u = 2.08, giving d ≈ 4.16/ω_c. At the present α this limiting form gives 1.62, somewhat above the computed 1.46. Reducing the noise tenfold at fixed μ lowers α a hundredfold, yet the limiting time ratio falls only from 4.3 to 2.75.

**Bias in weights, times and widths**

Since F(0) = 1, the unconstrained estimate preserves total weight. Near zero frequency F ≈ 1 − αω², so the second moment of p is 2α = 0.0015, corresponding to a width of only 0.04. This does not mean that the peak is that narrow. Its height is about ω_c/π = 0.8, and a nonnegative curve of unit area and height at most 0.8 has a variance of at least 1/(12 × 0.8²) = 0.13. The linear response must therefore have negative lobes, which reduce its second moment. Positivity forbids such lobes in the recovered spectrum, and the width has to be found from the constrained inversion itself.

To measure it, divide the spectrum at 548 s, the geometric mean of the two known times. Without noise, the weights are 79.3 and 121.2 kV/cm and the logarithmic-mean times are 99.6 and 2982 s. The standard deviations in ln τ are 0.29 and 0.32, although the true lines have zero width. Multiplying μ by 0.1 reduces the widths to 0.18 and 0.20, while multiplying it by 10 raises them to 0.49 and 0.54. Regularization thus distorts the widths far more than the weights or mean times in this example.

Over 80 noise records, the weights are 79.6 ± 1.4 and 121.3 ± 1.8 kV/cm, and the times 99 ± 3 and 3038 ± 169 s. The quoted spreads are standard deviations of single results. The mean widths rise to 0.34 and 0.36. The estimator is nonlinear because noise changes which nodes are clipped, so its mean need not equal its noise-free result.

For a true spectrum g* defined on the grid, the error can be separated. Let C denote the clipped nodes. On P,

H_PP g_P = D_Pᵀ(D_P g*_P + D_C g*_C + ε/σ).

Subtracting H_PP g*_P = D_PᵀD_P g*_P + μh g*_P gives

g_P − g*_P = H_PP⁻¹[−μh g*_P + D_PᵀD_C g*_C + D_Pᵀε/σ].

The terms are penalty bias, signal reassigned from clipped nodes, and noise. On C the error is −g*_C. In a separate trial with two smooth peaks of logarithmic width 0.5, the weight below 548 s was 4.3 kV/cm too low. The penalty contributed −0.8, reassignment +5.4, noise −3.4 and clipping −5.5 kV/cm. Reassignment and clipping nearly cancel in this total.

**When two peaks can be trusted**

A noisy spectrum calls for a stricter criterion than the first trace of a dip. Count a pair of equal 100 kV/cm lines, centred at 548 s, as resolved if the valley lies below half the lower peak and both weights are within 30% of the truth. With 60 noise records per ratio, the successes were 0% at ratios 2 and 3, 7% at ratio 5, and 100% at ratios 8, 15 and 30. The transition lies between 5 and 8, above the linear dip limit of 4.3. With one tenth of the noise and the same μ, the success at ratio 5 rose to 100%. The smaller α matters here, and not only the cleaner data: at the original α this pair fails the criterion even without noise, with a valley at 0.75 of the lower peak. Lowering μ a hundredfold at the original noise also resolved the pair in nearly all records, but a weaker penalty lets more noise into the spectrum.

A single broad peak therefore does not show that the film has a single process. Nor does a recovered width of 0.3 establish a distribution of times, since sharp lines produce the same width here. These thresholds belong to this sampling, noise, amplitude and penalty; another measurement needs its own synthetic trials.

The ends of the window set a further limit. For τ much longer than the last reading, K ≈ t/τ, and the data determine only the integral of g/τ. For τ much shorter than the first reading, K ≈ 1, and a channel looks like a constant offset. A baseline error of +2 kV/cm accordingly created 1.7 kV/cm of false weight below 10 s. An error of −2 kV/cm cannot be represented by positive channels, and the noise-free misfit was 18.9, against 4.6 both for the positive error and for no baseline error. The total χ² of one record may not reveal this excess, given its scatter of about 11. For a negative error, comparing fits with and without a free baseline is a more sensitive test, because much of that scatter is common to both. A positive error can escape this test too, because fast channels imitate it.

**Comparison with a hafnia capacitor**

The parameters are meant for a 10 nm Hf0.5Zr0.5O2 film at 85 °C. They are rough choices and not a fit to a measured device. The total imprint of 200 kV/cm corresponds to 200 mV, or 20% of a rough coercive field of 1000 kV/cm. Real films can break the assumption of constant rates, because accumulated charge changes the field that drives further trapping. As a simple estimate, multiply all rates by exp(−qaE/k_BT), where q is the elementary charge, k_B Boltzmann's constant, T the temperature and a = 0.3 nm a rough hopping length. The exponent reaches 0.19 at full imprint, and the recovered times lengthen by 4% and 14%, more than the penalty shifts them. This uses the field averaged over the film. If the 200 mV instead drops across an interface layer about 1 nm thick, the driving field changes about ten times more. The exponent then reaches 1.9, the recovered times lengthen by about 35% and 240%, and the widths grow to about 0.7 and 0.85. In that regime the recovered spectrum no longer gives constant relaxation times. For a rough activation energy of 1 eV, a constant temperature error of 1 K changes the time constants by 9%. A drift of 1 K that is linear in time over the whole run shifts the recovered times by less than 0.2% here, because both channels relax early in the run. A drift concentrated early is not harmless: a rise of 1 K that settles with a time constant of 1000 s shortens them by about 2% and 7%. Suppose that each reading applies two pulses of 3000 kV/cm, each lasting 1 ms and both in the direction that speeds hopping. The same hopping estimate then raises the rate by exp(2.9) ≈ 18 during the pulses, and all 61 readings together act like an extra time of about 2% of the fast time constant. The imprint of the fast channel changes by less than this fraction of its final value, because many readings come after it has saturated. The estimate leaves out polarization switching, although such pulses exceed the coercive field and could break the assumption of constant polarization. In this example, a constant temperature error of 1 K or the estimated rate feedback therefore shifts the time constants more than the regularization bias does.

Computed results

```
Input weights: 80, 120 kV/cm
Input times: 100, 3000 s; noise 2.0 kV/cm
Readings: 61, from 1 to 100000 s
Tau grid: 76 nodes, 0.5 to 200000 s
Log spacing: time 0.1919, tau 0.1720 (dimensionless)
Total imprint across 10 nm: 200 kV/cm = 200 mV
One transient: selected penalty 8.259e-04 (kV/cm)^-2
Weak penalty 1.0e-05 (kV/cm)^-2; chi2 56.27
Selected chi2 60.27; prescribed rise 4.0
One transient peak 1: 79.99 kV/cm, 98.1 s, log-width 0.303
One transient peak 2: 119.71 kV/cm, 2986.9 s, log-width 0.300
Active-set versus library solver, relative: 1.8e-12
15 selections, penalty min/median/max: 3.80e-04, 9.80e-04, 1.56e-03 (kV/cm)^-2
Common alpha 7.518e-04; cutoff 2.574 (dimensionless)
Point-response check, relative to peak: 2.9e-08
Linear dip limit: log-separation 1.459, time ratio 4.30
Same with noise/10: log-separation 1.013, time ratio 2.75
Noise-free, penalty x 0.1, peak 1: 79.76 kV/cm, 99.8 s, log-width 0.183
Noise-free, penalty x 0.1, peak 2: 120.43 kV/cm, 2994.7 s, log-width 0.198
Noise-free, penalty x 1, peak 1: 79.32 kV/cm, 99.6 s, log-width 0.288
Noise-free, penalty x 1, peak 2: 121.15 kV/cm, 2982.1 s, log-width 0.322
Noise-free, penalty x 10, peak 1: 78.14 kV/cm, 99.3 s, log-width 0.486
Noise-free, penalty x 10, peak 2: 122.99 kV/cm, 2935.4 s, log-width 0.540
80 trials, peak 1: weight 79.56 +/- 1.38 kV/cm, time 99.4 +/- 3.1 s
80 trials, peak 1: log-width 0.339 +/- 0.106
80 trials, peak 2: weight 121.31 +/- 1.82 kV/cm, time 3038.4 +/- 169.0 s
80 trials, peak 2: log-width 0.363 +/- 0.148
Smooth-spectrum test: two log-normal peaks, true log-width 0.5
Its left-weight error: -4.295 kV/cm
Parts penalty/leakage/noise/clipping: -0.835, 5.356, -3.351, -5.464 kV/cm
Equal 100 kV/cm lines, ratio 2: resolved 0% of 60
Equal 100 kV/cm lines, ratio 3: resolved 0% of 60
Equal 100 kV/cm lines, ratio 5: resolved 7% of 60
Equal 100 kV/cm lines, ratio 8: resolved 100% of 60
Equal 100 kV/cm lines, ratio 15: resolved 100% of 60
Equal 100 kV/cm lines, ratio 30: resolved 100% of 60
Ratio 5 with noise/10: resolved 100% of 60
Rough inputs: T 358.15 K, hop 0.3 nm, activation 1.0 eV
Feedback exponent at full imprint: 0.194
Feedback shifts of recovered times: 3.8%, 13.5%
Time-constant change for 1 K drift: 9.0%
Rough read: 3000 kV/cm for 1.0 ms per reading
Accumulated read-disturb estimate, fast channel: 2.25%
Baseline +2.0 kV/cm: false weight below 10 s 1.71 kV/cm
Noise-free chi2 for baseline +/-2.0 kV/cm: 4.59, 18.90
Imprint/rough coercive field of 1000 kV/cm: 20%
```
